# Stretched-exponential roughness and the power-law spectrum: a pair only at H=1/2: a program that tests the result

```python
"""
Line-edge roughness: two models often taken for a Fourier pair.
  stretched correlation  C_S(r) = s^2 exp(-(r/xi)^(2H))
  power-law spectrum     S_M(k) = s^2 xi a(H) (1+k^2 xi^2)^(-H-1/2)
Result under test: they are a pair only at H = 1/2. The partner of S_M is
  C_M(r) = s^2 2^(1-H)/Gamma(H) (r/xi)^H K_H(r/xi).
Convention: S(k) = integral of C(r) exp(-i k r) dr over the whole line.
s: rms edge deviation, xi: correlation length, H: roughness exponent.
Functions below use scaled variables r/xi and q = k xi, with s = 1.
"""
import numpy as np
from scipy.integrate import quad
from scipy.optimize import brentq, least_squares
from scipy.special import gamma, kv, kve

PI = np.pi


def spectrum_norm(H):
    return 2 * np.sqrt(PI) * gamma(H + 0.5) / gamma(H)


def power_spectrum(q, H):
    return spectrum_norm(H) * (1 + q * q) ** (-H - 0.5)


def bessel_corr(r, H):
    if r == 0:
        return 1.0
    return 2 ** (1 - H) / gamma(H) * r ** H * kv(H, r)


def stretched_corr(r, H):
    return np.exp(-r ** (2 * H))


def stretched_spectrum(q, H):
    """Cosine transform computed directly from its definition."""
    r_end = 45 ** (1 / (2 * H))
    total = 0.0
    for lo, hi in ((0.0, 1.0), (1.0, r_end)):
        opts = dict(args=(H,), epsabs=1e-10, epsrel=1e-9, limit=1000)
        if q > 0:
            opts.update(weight='cos', wvar=q)
        total += quad(stretched_corr, lo, hi, **opts)[0]
    return 2 * total


def segment_variance(corr, w, H):
    """Variance of the edge position averaged over a length w."""
    def integrand(r):
        return 2 / w * (1 - r / w) * corr(r, H)
    mid = min(w, 5.0)
    total = quad(integrand, 0, mid, limit=300)[0]
    if w > mid:
        total += quad(integrand, mid, w, limit=300)[0]
    return total


def tail_ratio(H):
    """Large-q limit of stretched spectrum / power-law spectrum."""
    return 0.0 if H == 1 else 4 ** H * gamma(1 + H) / gamma(1 - H)


def zero_ratio(H):
    return (gamma(1 + 1 / (2 * H)) * gamma(H)
            / (np.sqrt(PI) * gamma(H + 0.5)))


# Partner of the power-law spectrum, by numerical inverse transform
for H in (0.3, 0.5, 0.75, 1.0):
    for r in (0.5, 2.0):
        inverse = quad(power_spectrum, 0, np.inf, args=(H,), weight='cos',
                       wvar=r, epsabs=1e-9, limlst=200, limit=500)[0] / PI
        assert abs(inverse - bessel_corr(r, H)) < 1e-6
        if H == 0.5:
            assert abs(inverse - stretched_corr(r, H)) < 1e-6
        else:
            assert abs(inverse - stretched_corr(r, H)) > 1e-3

# Large-distance decay that separates the two families
for H in (0.3, 0.75, 1.0):
    r = 400.0
    scaled = 2 ** (1 - H) / gamma(H) * r ** H * kve(H, r)
    laplace = (2 ** (1 - H) / gamma(H) * np.sqrt(PI / 2)
               * r ** (H - 0.5))
    assert abs(scaled / laplace - 1) < 2e-3
    assert abs((r - np.log(scaled)) / r - 1) < 0.02

# Integral that makes the stretched exponential an admissible correlation
for alpha in (0.6, 1.5):
    near = quad(lambda k: 2 * np.sin(k / 2) ** 2 * k ** (-1 - alpha),
                0, 1, limit=300)[0]
    far = 1 / alpha - quad(lambda k: k ** (-1 - alpha), 1, np.inf,
                           weight='cos', wvar=1.0, epsabs=1e-9)[0]
    closed = PI / (2 * gamma(1 + alpha) * np.sin(PI * alpha / 2))
    assert abs((near + far) / closed - 1) < 1e-5
for H in (0.35, 0.75):
    assert min(stretched_spectrum(q, H)
               for q in np.geomspace(0.1, 50, 20)) > 0
negative_value = stretched_spectrum(12.0, 1.5)
assert negative_value < -1e-5

# Both ends of the true spectrum of the stretched exponential
for H in (0.35, 0.75):
    a = 2 * H
    direct0 = stretched_spectrum(0.0, H)
    assert abs(direct0 / (2 * gamma(1 + 1 / a)) - 1) < 1e-6
    assert abs(direct0 / power_spectrum(0, H) / zero_ratio(H) - 1) < 1e-6
    q = 100.0
    first = 2 * gamma(1 + a) * np.sin(PI * a / 2) * q ** (-1 - a)
    second = -gamma(1 + 2 * a) * np.sin(PI * a) * q ** (-1 - 2 * a)
    direct = stretched_spectrum(q, H)
    assert abs(direct / (first + second) - 1) < 2e-3
    leading = direct * first / (first + second)
    assert abs(leading / power_spectrum(q, H) / tail_ratio(H) - 1) < 3e-3
    r = 0.01
    rise = 1 - bessel_corr(r, H) + r * r / (4 * (1 - H))
    assert abs(rise * tail_ratio(H) / r ** a - 1) < 2e-3
gauss = stretched_spectrum(3.0, 1.0)
assert abs(gauss / (np.sqrt(PI) * np.exp(-9 / 4)) - 1) < 1e-6

# Worked example: rough typical EUV resist line, lengths in nm
sigma, xi, H = 1.2, 20.0, 0.75
scan, pixel, noise, grain, edge_corr = 2000.0, 1.0, 0.5, 2.0, 0.2
unit = sigma ** 2 * xi
print(f"rms edge deviation sigma = {sigma:.2f} nm")
print(f"correlation length xi = {xi:.1f} nm; exponent H = {H:.2f}")
print(f"scan length = {scan:.0f} nm; pixel = {pixel:.1f} nm")
print(f"edge-detection noise = {noise:.2f} nm rms")
print("Ratios stretched/power-law spectrum at equal sigma, xi, H:")
for h in (0.3, 0.5, 0.75, 1.0):
    print(f"  H={h:.2f}: at k=0 {zero_ratio(h):.4f},"
          f" tail {tail_ratio(h):.4f}")
print(f"H=1.5, k xi=12: stretched S/(sigma^2 xi) = {negative_value:.2e}")

print("Spectra in nm^3 (stretched, power-law, ratio):")
for q in (0.0, 1.0, 3.0, 10.0):
    s1, s2 = stretched_spectrum(q, H), power_spectrum(q, H)
    print(f"  k={q / xi:.3f} 1/nm: {unit * s1:.4f}, {unit * s2:.4f},"
          f" {s1 / s2:.4f}")
print("Correlations C/sigma^2 (stretched, Bessel):")
for r in (0.5, 1.0, 2.0, 4.0):
    print(f"  r={r * xi:.0f} nm: {stretched_corr(r, H):.4f},"
          f" {bessel_corr(r, H):.4f}")
fold = brentq(lambda r: bessel_corr(r, H) - np.exp(-1), 0.1, 5)
print(f"1/e length: stretched {xi:.2f} nm, Bessel {fold * xi:.2f} nm")

# Matching the tails by rescaling xi leaves the plateau wrong
stretch = tail_ratio(H) ** (-1 / (2 * H))
q = 300.0
matched = stretch * power_spectrum(q * stretch, H)
assert abs(matched / stretched_spectrum(q, H) - 1) < 3e-3
plateau = stretch * power_spectrum(0, H) / stretched_spectrum(0, H)
assert abs(plateau - 1) > 0.1
print(f"tail-matched xi of power-law spectrum = {stretch * xi:.2f} nm")
print(f"  its k=0 value / stretched k=0 value = {plateau:.4f}")

# Spread of mean linewidth, two uncorrelated edges
print("Std of mean linewidth in nm (stretched, Bessel, excess):")
for w_nm in (20.0, 50.0, 200.0):
    w = w_nm / xi
    v1 = segment_variance(stretched_corr, w, H)
    v2 = segment_variance(bessel_corr, w, H)
    by_spectrum = quad(lambda q: power_spectrum(q, H) / PI
                       * np.sinc(q * w / (2 * PI)) ** 2,
                       0, 200, limit=3000)[0]
    assert abs(by_spectrum / v2 - 1) < 1e-5
    assert abs(by_spectrum / v1 - 1) > 0.01
    d1, d2 = sigma * np.sqrt(2 * v1), sigma * np.sqrt(2 * v2)
    print(f"  w={w_nm:.0f} nm: {d1:.4f}, {d2:.4f},"
          f" {100 * (d2 / d1 - 1):.2f} %")

# Fit band: from one period per scan to where S_M meets the noise floor
floor = noise ** 2 * pixel
q_noise = brentq(lambda q: unit * power_spectrum(q, H) - floor, 0.1, 60)
q_low = 2 * PI * xi / scan
print(f"noise floor = {floor:.3f} nm^3, reached by S_M at wavelength"
      f" {2 * PI * xi / q_noise:.2f} nm")


def fit_power_form(H_true):
    """Log least-squares fit of the power-law form to the true spectrum."""
    q = np.geomspace(q_low, q_noise, 40)
    data = np.log([stretched_spectrum(x, H_true) for x in q])

    def residual(p):
        return (p[0] - (p[2] + 0.5) * np.log1p((q * np.exp(p[1])) ** 2)
                - data)
    fit = least_squares(residual, [0.5, 0.1, 0.6],
                        xtol=1e-12, ftol=1e-12, gtol=1e-12)
    length, H_fit = np.exp(fit.x[1]), fit.x[2]
    variance = np.exp(fit.x[0]) / (length * spectrum_norm(H_fit))
    return H_fit, length, variance, np.sqrt(np.mean(fit.fun ** 2))


H_c, len_c, var_c, rms_c = fit_power_form(0.5)
assert max(abs(H_c - 0.5), abs(len_c - 1), abs(var_c - 1), rms_c) < 1e-4
H_f, len_f, var_f, rms_f = fit_power_form(H)
assert rms_f > 1e-3 and H_f > H + 0.02
print("Power-law form fitted to the stretched spectrum in this band:")
print(f"  H = {H_f:.4f}, xi = {len_f * xi:.2f} nm,"
      f" sigma = {sigma * np.sqrt(var_f):.4f} nm")
print(f"  rms misfit of ln S = {rms_f:.4f}"
      f" (control at H=0.5: {rms_c:.1e})")
w = 50 / xi
true_var = segment_variance(stretched_corr, w, H)
fit_var = var_f * segment_variance(bessel_corr, w / len_f, H_f)
raw_var = segment_variance(bessel_corr, w, H)
assert abs(fit_var - true_var) < abs(raw_var - true_var)
print(f"  linewidth std from fit, w=50 nm:"
      f" {sigma * np.sqrt(2 * fit_var):.4f} nm")

# Effects left out of the model, sized with the power-law spectrum
print("Neglected effects:")
lost = segment_variance(bessel_corr, scan / xi, H)
print(f"  variance lost by finite scan = {100 * lost:.2f} %")
q = 2 * PI * xi / 20.0
finite = 2 * quad(lambda r: (1 - r * xi / scan) * bessel_corr(r, H), 0, 60,
                  weight='cos', wvar=q, epsabs=1e-10, limit=1000)[0]
leak = finite / power_spectrum(q, H) - 1
print(f"  leakage at 20 nm wavelength = {100 * leak:.2f} %")
shifts = 2 * PI * xi / pixel * np.array(
    [n for n in range(-50, 51) if n != 0])
alias = (power_spectrum(q_noise + shifts, H).sum()
         / power_spectrum(q_noise, H))
print(f"  aliasing at the noise crossing = {100 * alias:.2f} %")
fine = quad(power_spectrum, 2 * PI * xi / grain, np.inf, args=(H,),
            epsabs=1e-12)[0] / PI
print(f"  variance below {grain:.0f} nm wavelength = {100 * fine:.3f} %")
change = np.sqrt(1 - edge_corr) - 1
print(f"  edge correlation {edge_corr:.1f} changes linewidth std by"
      f" {100 * change:.1f} %")
print("ALL CHECKS PASSED")
```

It prints:

```
rms edge deviation sigma = 1.20 nm
correlation length xi = 20.0 nm; exponent H = 0.75
scan length = 2000 nm; pixel = 1.0 nm
edge-detection noise = 0.50 nm rms
Ratios stretched/power-law spectrum at equal sigma, xi, H:
  H=0.30: at k=0 2.1812, tail 1.0480
  H=0.50: at k=0 1.0000, tail 1.0000
  H=0.75: at k=0 0.6886, tail 0.7170
  H=1.00: at k=0 0.5642, tail 0.0000
H=1.5, k xi=12: stretched S/(sigma^2 xi) = -5.78e-04
Spectra in nm^3 (stretched, power-law, ratio):
  k=0.000 1/nm: 51.9981, 75.5153, 0.6886
  k=0.050 1/nm: 36.5600, 31.7503, 1.1515
  k=0.150 1/nm: 5.7018, 4.2465, 1.3427
  k=0.500 1/nm: 0.1896, 0.2358, 0.8039
Correlations C/sigma^2 (stretched, Bessel):
  r=10 nm: 0.7022, 0.7454
  r=20 nm: 0.3679, 0.5005
  r=40 nm: 0.0591, 0.2088
  r=80 nm: 0.0003, 0.0326
1/e length: stretched 20.00 nm, Bessel 27.22 nm
tail-matched xi of power-law spectrum = 24.97 nm
  its k=0 value / stretched k=0 value = 1.8129
Std of mean linewidth in nm (stretched, Bessel, excess):
  w=20 nm: 1.5306, 1.5537, 1.51 %
  w=50 nm: 1.2385, 1.3325, 7.59 %
  w=200 nm: 0.6969, 0.8178, 17.34 %
noise floor = 0.250 nm^3, reached by S_M at wavelength 12.87 nm
Power-law form fitted to the stretched spectrum in this band:
  H = 1.1956, xi = 10.91 nm, sigma = 1.1841 nm
  rms misfit of ln S = 0.0589 (control at H=0.5: 8.0e-16)
  linewidth std from fit, w=50 nm: 1.2315 nm
Neglected effects:
  variance lost by finite scan = 2.59 %
  leakage at 20 nm wavelength = 2.08 %
  aliasing at the noise crossing = 0.47 %
  variance below 2 nm wavelength = 0.112 %
  edge correlation 0.2 changes linewidth std by -10.6 %
ALL CHECKS PASSED
```
